# Spreading resistance of a small circular junction

Current that enters a semiconductor through a small disc spreads out as it leaves the contact. The voltage dropped in the volume, divided by the current, is the spreading resistance $R$. Its value depends on how the current is distributed over the disc.

## Conventions and result

The semiconductor has uniform, isotropic resistivity $\rho$, independent of current, and conductivity $\sigma=1/\rho$. It fills $z>0$. A disc of radius $a$ lies on the surface $z=0$, centred at $r=0$, and the rest of the surface is insulating. The current $I$ is positive when it flows from the disc into the semiconductor, with injected density $j(r)$. In steady state

$$\mathbf J=-\sigma\nabla\phi,\qquad \nabla\cdot\mathbf J=0,\qquad \nabla^2\phi=0 .$$

In the half-space $\phi\to0$ far from the contact. The potential at the disc is taken just inside the semiconductor, so the voltage across the junction itself is not part of $R$.

Two contact conditions are considered.

* **Equipotential disc:** $\phi=V$ on the disc, and $R_{\rm e}=V/I$.
* **Uniform injection:** $j=I/(\pi a^2)$ on the disc, and $R_{\rm u}=\bar\phi/I$, where $\bar\phi$ is the area average of $\phi$ over the disc.

The results for the half-space are

$$R_{\rm e}=\frac{\rho}{4a},\qquad j(r)=\frac{I}{2\pi a\sqrt{a^2-r^2}},\qquad R_{\rm u}=\frac{8\rho}{3\pi^2a}.$$

An equipotential hemisphere of radius $a$, sunk into the surface, has

$$R_{\rm h}=\frac{\rho}{2\pi a}.$$

If the half-space is replaced by a layer of thickness $t$ whose whole back plane is held at $\phi=0$, then for uniform injection

$$R_{\rm u}(t)\to\frac{\rho t}{\pi a^2}\qquad (t/a\to0).$$

Both derivations use one uniqueness statement for the equipotential disc. Let $\chi$ be the difference of two solutions with finite dissipation and the same $V$. It vanishes on the disc, carries no current through the rest of the surface, and vanishes at infinity. The divergence theorem gives $\int|\nabla\chi|^2\,dV=0$, so $\chi=0$. A potential that meets all the conditions is therefore the solution.

## First derivation: Hankel transform

### General form

A superposition of axisymmetric solutions that decay with depth is

$$\phi(r,z)=\int_0^\infty A(k)\,J_0(kr)\,e^{-kz}\,dk .$$

The injected density at $z=0$ is

$$j(r)=\sigma\int_0^\infty kA(k)J_0(kr)\,dk .$$

Comparison with the Hankel inversion formula gives

$$A(k)=\rho\,\hat\jmath(k),\qquad \hat\jmath(k)=\int_0^\infty r\,j(r)J_0(kr)\,dr .$$

### Hemisphere

For a point source, $\hat\jmath=I/(2\pi)$ at every $k$, since $J_0(0)=1$. The Laplace transform of the Bessel function,

$$\int_0^\infty e^{-kz}J_0(kr)\,dk=\frac1{\sqrt{r^2+z^2}}\qquad(\operatorname{Re}z>0),$$

then gives $\phi=\rho I/(2\pi\sqrt{r^2+z^2})$. This potential is constant on the hemisphere $r^2+z^2=a^2$, and outside it all conditions of the hemispherical electrode are met. Hence $R_{\rm h}=\rho/(2\pi a)$.

### Equipotential disc

The surface conditions are a pair of integral equations:

$$\int_0^\infty A(k)J_0(kr)\,dk=V\quad(r<a),\qquad \int_0^\infty kA(k)J_0(kr)\,dk=0\quad(r>a).$$

To solve them, replace $z$ in the Laplace transform by $\varepsilon-ib$, with $\varepsilon,b>0$:

$$\int_0^\infty e^{-\varepsilon k}e^{ikb}J_0(kr)\,dk=\frac1{\sqrt{r^2+(\varepsilon-ib)^2}} .$$

The principal square root is continuous throughout $\operatorname{Re}z>0$. As $\varepsilon\to0$, the right side tends to $1/\sqrt{r^2-b^2}$ for $r>b$. For $r<b$ the radicand approaches the negative axis from below, its root tends to $-i\sqrt{b^2-r^2}$, and the right side tends to $i/\sqrt{b^2-r^2}$. With the integrals understood as limits $\varepsilon\to0$, the imaginary and real parts are

$$\int_0^\infty\sin(kb)J_0(kr)\,dk=\begin{cases}1/\sqrt{b^2-r^2}&r<b\\0&r>b\end{cases}$$

$$\int_0^\infty\cos(kb)J_0(kr)\,dk=\begin{cases}0&r<b\\1/\sqrt{r^2-b^2}&r>b\end{cases}$$

Integrate the second formula over $b$ from 0 to $a$. The limit may be taken under the integral, because the modulus of the integrand is bounded by the integrable function $|r^2-b^2|^{-1/2}$. For $r<a$ the range $b<r$ contributes, and

$$\int_0^\infty\frac{\sin ka}{k}J_0(kr)\,dk=\int_0^r\frac{db}{\sqrt{r^2-b^2}}=\frac\pi2 .$$

Both surface conditions are therefore met by

$$A(k)=\frac{2V}{\pi}\,\frac{\sin ka}{k}.$$

The sine formula with $b=a$ gives the density

$$j(r)=\frac{2\sigma V}{\pi}\frac1{\sqrt{a^2-r^2}}\qquad(r<a),$$

and the current is

$$I=\frac{2\sigma V}{\pi}\int_0^a\frac{2\pi r\,dr}{\sqrt{a^2-r^2}}=4\sigma aV .$$

Thus $R_{\rm e}=\rho/(4a)$. Eliminating $V$ gives $j=I/(2\pi a\sqrt{a^2-r^2})$. The dissipation is $IV$, which is finite, so the uniqueness statement applies.

### Uniform injection

For $j=I/(\pi a^2)$ on the disc,

$$\hat\jmath(k)=\frac{I}{\pi a^2}\int_0^a rJ_0(kr)\,dr=\frac{I\,J_1(ka)}{\pi ak}.$$

The disc average of $J_0(kr)$ is $2J_1(ka)/(ka)$. With $x=ka$,

$$R_{\rm u}=\frac{2\rho}{\pi a}\int_0^\infty\frac{J_1(x)^2}{x^2}\,dx .$$

The relations $J_0'=-J_1$ and $J_1'=J_0-J_1/x$ show by differentiation that

$$\frac{J_1^2}{x^2}=\frac{d}{dx}\left\{\frac23\left[x\left(J_0^2+J_1^2\right)-J_0J_1\right]-\frac{J_1^2}{3x}\right\}.$$

The brace vanishes at $x=0$. For large $x$ the leading asymptotic forms of $J_0$ and $J_1$ give $x(J_0^2+J_1^2)\to2/\pi$, while the other terms vanish. The integral is therefore $4/(3\pi)$, and $R_{\rm u}=8\rho/(3\pi^2a)$.

### Layer with a grounded back plane

The factor $e^{-kz}$ is replaced by $\sinh[k(t-z)]/\cosh(kt)$, which vanishes at $z=t$. Its derivative at $z=0$ is still $-k$, so $A=\rho\hat\jmath$ is unchanged, while the surface potential acquires a factor $\tanh(kt)$:

$$R_{\rm u}(t)=\frac{2\rho}{\pi a}\int_0^\infty\frac{J_1(x)^2}{x^2}\tanh\frac{xt}{a}\,dx .$$

Since $\tanh y=1-2/(e^{2y}+1)$, an equivalent form is

$$R_{\rm u}(t)=\frac{8\rho}{3\pi^2a}-\frac{4\rho}{\pi a}\int_0^\infty\frac{J_1(x)^2}{x^2\left(e^{2xt/a}+1\right)}\,dx .$$

For the thin limit, $(a/t)\tanh(xt/a)$ tends to $x$ and does not exceed $x$. The bounding integrand $J_1^2/x$ is integrable, because

$$\frac{J_1^2}{x}=-\frac12\frac{d}{dx}\left(J_0^2+J_1^2\right),\qquad \int_0^\infty\frac{J_1^2}{x}\,dx=\frac12 .$$

Dominated convergence then gives

$$\frac{R_{\rm u}(t)}{t}\to\frac{2\rho}{\pi a^2}\cdot\frac12=\frac{\rho}{\pi a^2}.$$

## Second derivation: point sources, chords and energy bounds

This derivation stays in real space.

### Point source and hemisphere

Current $I$ from a point on the insulating surface spreads radially over hemispheres of area $2\pi s^2$, so $J=I/(2\pi s^2)$. Integrating the field from infinity gives

$$\phi(s)=\int_s^\infty\frac{\rho I}{2\pi s'^2}\,ds'=\frac{\rho I}{2\pi s}.$$

Evaluation at $s=a$ gives $R_{\rm h}=\rho/(2\pi a)$. By linearity, a distributed injection produces at a point $P$ of the surface

$$\phi(P)=\frac{\rho}{2\pi}\int_{\rm disc}\frac{j\,dS}{s},$$

where $s$ is the distance from $P$ to the surface element.

### Reduction to chords

Let $P$ lie in the disc at distance $r$ from the centre. In polar coordinates about $P$, $dS=s\,ds\,d\theta$, and the factor $s$ cancels. Opposite directions combine into a full chord through $P$, so $\theta$ runs from 0 to $\pi$:

$$\phi(P)=\frac{\rho}{2\pi}\int_0^\pi d\theta\int_{-L}^{L}j\,du .$$

Here $\theta$ is measured from the radius through $P$, and $u$ is the position along the chord from its midpoint. The chord passes the centre at distance $r\sin\theta$, and its half-length is $L=\sqrt{a^2-r^2\sin^2\theta}$. A point on it at distance $r'$ from the centre obeys $a^2-r'^2=L^2-u^2$.

### Equipotential disc

Take $j=C/\sqrt{a^2-r'^2}$. Each chord contributes

$$\int_{-L}^{L}\frac{C\,du}{\sqrt{L^2-u^2}}=\pi C,$$

whatever its length. Hence $\phi(P)=\rho\pi C/2$ at each point of the disc, and the disc is an equipotential. The total current is $I=2\pi aC$, so

$$V=\frac{\rho\pi}{2}\cdot\frac{I}{2\pi a}=\frac{\rho I}{4a}.$$

Uniqueness identifies this density with that of the equipotential disc, and $R_{\rm e}=\rho/(4a)$.

### Uniform injection

With $j=I/(\pi a^2)$, the contribution of a chord is proportional to its length $2L$:

$$\phi(r)=\frac{\rho I}{\pi^2a^2}\int_0^\pi\sqrt{a^2-r^2\sin^2\theta}\,d\theta .$$

This is $\rho I/(\pi a)$ at the centre and $2\rho I/(\pi^2a)$ at the edge. The disc is not an equipotential, and the average in the definition of $R_{\rm u}$ matters. The radial integral is

$$\frac2{a^2}\int_0^a r\sqrt{a^2-r^2\sin^2\theta}\,dr=\frac{2a}{3}\,\frac{1-|\cos\theta|^3}{\sin^2\theta}.$$

For $0<\theta<\pi/2$ the last fraction equals $\cos\theta+1/(1+\cos\theta)$, whose integral over this range is $1+\tan(\pi/4)=2$. The other half of the angular range contributes the same amount, so

$$\bar\phi=\frac{\rho I}{\pi^2a^2}\cdot\frac{2a}{3}\cdot4=\frac{8\rho I}{3\pi^2a}.$$

### Layer: upper bound

Consider the layer $0<z<t$ with $\phi=0$ on its back plane, and fields whose boundary terms vanish at large $r$. For uniform injection, the divergence theorem gives the dissipated power

$$P=\int\rho J^2\,dV=\int_{\rm disc}j\phi\,dS=I\bar\phi=I^2R_{\rm u}(t).$$

Compare $\mathbf J$ with a trial flow $\mathbf K$ that runs straight down from the disc with density $I/(\pi a^2)$ and vanishes for $r>a$. The difference $\mathbf D=\mathbf K-\mathbf J$ is free of divergence and has no normal component on the top surface. Therefore

$$\int\rho\,\mathbf J\cdot\mathbf D\,dV=-\oint\phi\,\mathbf D\cdot\mathbf n\,dS=0,\qquad \int\rho K^2\,dV=P+\int\rho D^2\,dV\ge P .$$

The trial flow dissipates $I^2\rho t/(\pi a^2)$, so $R_{\rm u}(t)\le\rho t/(\pi a^2)$.

### Layer: lower bound

Let $\psi$ be a function equal to 1 on the disc and 0 on the back plane. The divergence theorem and the Cauchy–Schwarz inequality give

$$I^2=\left(\int\mathbf J\cdot\nabla\psi\,dV\right)^2\le\int\rho J^2\,dV\int\sigma|\nabla\psi|^2\,dV=I^2R_{\rm u}(t)\,\sigma\int|\nabla\psi|^2\,dV .$$

Choose $\psi=(1-z/t)f(r)$, with $f=1$ for $r\le a$ and $f=e^{-\sqrt3(r-a)/t}$ for $r>a$. The region below the disc contributes $\pi a^2/t$. Outside it, the integral over $z$ yields $f^2/t+tf'^2/3=2f^2/t$, and

$$\int_a^\infty\frac{2}{t}\,e^{-2\sqrt3(r-a)/t}\,2\pi r\,dr=\frac{2\pi a}{\sqrt3}+\frac{\pi t}{3}.$$

The sum is $\pi(a+t/\sqrt3)^2/t$. The resistance is thus enclosed:

$$\frac{\rho t}{\pi(a+t/\sqrt3)^2}\le R_{\rm u}(t)\le\frac{\rho t}{\pi a^2}.$$

The ratio of the two bounds tends to 1 as $t/a\to0$, which proves the thin-layer limit.

The same enclosure holds for the equipotential disc. Its power is $IV=I^2R_{\rm e}(t)$, so the lower bound carries over. In the upper bound $\phi$ is constant on the disc and $\mathbf D$ carries no net current through it, so the cross term again vanishes. Both contact conditions have the same thin-layer limit.

## A model probe on silicon

Take a model silicon sample with an assumed resistivity of 1 Ω cm and an assumed contact radius of 2000 nm. For the layer, assume a thickness of 100 nm and a grounded back plane.

| Geometry and contact condition | Formula | Resistance (Ω) |
|---|---|---|
| Half-space, equipotential disc | $\rho/(4a)$ | 1250 |
| Half-space, uniform injection | $8\rho/(3\pi^2a)$ | 1350 |
| Half-space, hemisphere | $\rho/(2\pi a)$ | 796 |
| Layer, uniform injection | Bessel integral | 77.4 |
| Layer, lower bound | $\rho t/[\pi(a+t/\sqrt3)^2]$ | 75.2 |
| Layer, upper bound | $\rho t/(\pi a^2)$ | 79.6 |

The Bessel integral of the first derivation falls between the energy bounds of the second.

On the half-space, the ratio $R_{\rm u}/R_{\rm e}=32/(3\pi^2)$ is 1.081. If a contact with uniform injection is read with the equipotential formula $\rho=4aR$, the inferred resistivity is too high by 8.08 percent.

## What each route assumes

**Both routes** assume steady ohmic conduction with uniform, isotropic $\rho$, an insulating surface around the contact, and a half-space or layer without lateral boundaries. Because $\rho$ is independent of current, a change of conductivity by injected carriers is excluded. Both use finite dissipation to select the equipotential solution.

**The transform route** assumes axial symmetry and material properties that do not vary along the surface, so that each $k$ can be treated separately. It uses the Laplace transform of $J_0$, its continuation to complex depth, Hankel inversion, and the large-argument forms of $J_0$ and $J_1$. It gives $R_{\rm u}(t)$ as an integral for any thickness. The thin-layer limit was derived on this route for uniform injection.

**The real-space route** assumes linearity, so that the potentials of point sources add, and uses the $1/s$ potential of a source on an insulated half-space. The circular shape enters through $a^2-r'^2=L^2-u^2$, which makes all chords contribute equally for the equipotential density. For the layer it replaces the solution by trial fields and assumes that boundary terms vanish at large $r$. It gives bounds at finite thickness, and the thin-layer limit for both contact conditions.